# Why one rubidium D2 line has several saturation intensities: test program

```python
"""Saturation intensities of the D2 line (J=1/2 -> J'=3/2, nuclear spin 3/2).

Result under test: with I_sat = eps0 c hbar^2 Gamma^2 / (4 d^2),
  cycling transition          I_cyc = pi h c Gamma / (3 lambda^3)
  far-detuned linear light    (3/2) I_cyc
  isotropic light, F=2->F'=3  (15/7) I_cyc   (weak-light rate)
  resonant linear light, F=2->F'=3, after pumping  (461/252) I_cyc
Symbols: Gamma = decay rate of every excited state, d = effective dipole,
D[q] = dipole operator (excited x ground) for polarization q = -1, 0, +1,
scaled so that the cycling element is 1; s = I / I_cyc = 2 Omega^2/Gamma^2.
In all dynamics Gamma = 1, so detunings are in units of Gamma.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad
from sympy import Rational
from sympy.physics.wigner import clebsch_gordan, wigner_6j

POLARIZATIONS = (-1, 0, 1)


def spin_matrices(j):
    m = np.arange(j, -j - 1, -1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(raising + raising.T) / 2, (raising - raising.T) / 2j,
            np.diag(m)]


def hyperfine_states(j, f, nuclear_spin=1.5):
    """Columns |F,m>, m ascending, found by diagonalizing F^2."""
    electron, nucleus = spin_matrices(j), spin_matrices(nuclear_spin)
    total = [np.kron(a, np.eye(len(b))) + np.kron(np.eye(len(a)), b)
             for a, b in zip(electron, nucleus)]
    f_squared = sum(t @ t for t in total)
    values, vectors = np.linalg.eigh(f_squared + 0.01 * total[2])
    return vectors[:, np.abs(values - f * (f + 1)) < 0.1]


def electron_dipole(q):
    half = Rational(1, 2)
    upper = [3 * half, half, -half, -3 * half]
    lower = [half, -half]
    return np.array([[float(clebsch_gordan(half, 1, 3 * half, g, q, e))
                      for g in lower] for e in upper])


def steady_state(dipoles, q_light, s, detuning=0.0):
    """Density matrix (ground first) from the full master equation."""
    n_exc, n_gnd = dipoles[0].shape
    n = n_exc + n_gnd
    one = np.eye(n)

    def embed(block):
        full = np.zeros((n, n), complex)
        full[n_gnd:, :n_gnd] = block
        return full

    drive = np.sqrt(s / 2) / 2 * embed(dipoles[q_light])
    excited = np.diag([0.0] * n_gnd + [1.0] * n_exc)
    ham = drive + drive.conj().T - detuning * excited
    liouville = -1j * (np.kron(ham, one) - np.kron(one, ham.T))
    for q in POLARIZATIONS:
        jump = embed(dipoles[q]).conj().T
        loss = jump.conj().T @ jump
        liouville += np.kron(jump, jump.conj())
        liouville -= (np.kron(loss, one) + np.kron(one, loss.T)) / 2
    system = np.vstack([liouville, one.reshape(1, -1)])
    rhs = np.zeros(n * n + 1, complex)
    rhs[-1] = 1
    rho = np.linalg.lstsq(system, rhs, rcond=None)[0].reshape(n, n)
    return rho, float(np.trace(rho[n_gnd:, n_gnd:]).real)


def intensity_factor(fraction, s, detuning=0.0):
    """I_sat/I_cyc that the two-level law assigns to an excited fraction."""
    return s * (1 - 2 * fraction) / (2 * fraction * (1 + 4 * detuning**2))


# ---- dipole operators ----
D_J = {q: electron_dipole(q) for q in POLARIZATIONS}
D_full = {q: np.kron(D_J[q], np.eye(4)) for q in POLARIZATIONS}
ground1, ground2 = hyperfine_states(0.5, 1), hyperfine_states(0.5, 2)
excited_f = {f: hyperfine_states(1.5, f) for f in range(4)}
D23 = {q: excited_f[3].conj().T @ D_full[q] @ ground2 for q in POLARIZATIONS}
assert abs(abs(D23[1][6, 4]) - 1) < 1e-12
assert np.allclose(sum(D23[q] @ D23[q].conj().T for q in POLARIZATIONS),
                   np.eye(7))
for q in POLARIZATIONS:
    assert np.allclose(excited_f[3].conj().T @ D_full[q] @ ground1, 0)

# ---- intensity scale from the radiated pattern ----
wavelength, linewidth = 780.241e-9, 6.066e6
gamma = 2 * np.pi * linewidth
omega = 2 * np.pi * const.c / wavelength


def pattern_integral(unit_dipole):
    def integrand(theta, phi):
        e_theta = np.array([np.cos(theta) * np.cos(phi),
                            np.cos(theta) * np.sin(phi), -np.sin(theta)])
        e_phi = np.array([-np.sin(phi), np.cos(phi), 0])
        return np.sin(theta) * (abs(e_theta @ unit_dipole)**2
                                + abs(e_phi @ unit_dipole)**2)
    return dblquad(integrand, 0, 2 * np.pi, 0, np.pi)[0]


pattern_circular = pattern_integral(np.array([1, 1j, 0]) / np.sqrt(2))
pattern_linear = pattern_integral(np.array([0, 0, 1]))
assert abs(pattern_circular - 8 * np.pi / 3) < 1e-7
assert abs(pattern_linear - 8 * np.pi / 3) < 1e-7
dipole_sq = (gamma * 8 * np.pi**2 * const.epsilon_0 * const.hbar * const.c**3
             / (omega**3 * pattern_circular))
I_cyc = (const.epsilon_0 * const.c * const.hbar**2 * gamma**2
         / (4 * dipole_sq)) * 0.1  # W/m^2 -> mW/cm^2
I_formula = np.pi * const.h * const.c * gamma / (3 * wavelength**3) * 0.1
assert abs(I_cyc / I_formula - 1) < 1e-7
bohr = const.physical_constants['Bohr radius'][0]
dipole_au = np.sqrt(dipole_sq) / (const.e * bohr)

# ---- master equations: cycling, pumped linear, and J=1/2 -> 3/2 ----
for s, detuning in ((0.3, 0.0), (1.0, 0.0), (4.0, 0.7)):
    for dip, q, expected in ((D23, 1, 1), (D23, 0, 461 / 252), (D_J, 0, 1.5)):
        fraction = steady_state(dip, q, s, detuning)[1]
        assert abs(intensity_factor(fraction, s, detuning) - expected) < 1e-6
    rho_pi = steady_state(D23, 0, s, detuning)[0]
    weights = np.diag(rho_pi)[5:].real
    weights = weights / weights.sum()
    assert np.allclose(weights, np.array([0, 1, 10, 20, 10, 1, 0]) / 42,
                       atol=1e-7)
fraction_cyc = steady_state(D23, 1, 1.0)[1]
fraction_pi = steady_state(D23, 0, 1.0)[1]
factor_pumped = intensity_factor(fraction_pi, 1.0)
factor_fine = intensity_factor(steady_state(D_J, 0, 1.0)[1], 1.0)
assert abs(fraction_cyc - 0.25) < 1e-8
pi_strengths = np.array([abs(D23[0][i + 1, i])**2 for i in range(5)])
assert np.allclose(pi_strengths, [(9 - m * m) / 15 for m in range(-2, 3)])

# ---- far-detuned limit from second-order scattering, all final states ----
offset_below_f3 = {3: 0.0, 2: 45.0, 1: 70.0, 0: 80.0}


def scattering_factor(ground_state, q_light, detuning):
    amplitude = np.zeros(16, complex)
    for f, states in excited_f.items():
        part = states @ (states.conj().T @ D_full[q_light] @ ground_state)
        amplitude += part / (detuning + offset_below_f3[f] + 0.5j)
    total = sum(np.linalg.norm(D_full[q].conj().T @ amplitude)**2
                for q in POLARIZATIONS)
    return 1 / ((detuning**2 + 0.25) * total)


detunings = (0.0, 1e2, 1e3, 1e4)
far_table = {m: [scattering_factor(ground2[:, m + 2], 0, d)
                 for d in detunings] for m in range(-2, 3)}
for m in far_table:
    # residual is first order in hyperfine splitting / detuning
    assert abs(far_table[m][3] - 1.5) < 0.015
    assert abs(far_table[m][3] - 1.5) < 0.2 * abs(far_table[m][2] - 1.5)
circular = [np.linalg.norm(D_full[1] @ ground2[:, m + 2])**2
            for m in range(-2, 3)]
assert np.allclose(circular, [2 / 3 + m / 6 for m in range(-2, 3)])
linear_strength = np.linalg.norm(D_full[0] @ ground2[:, 4])**2
for states in (ground1, ground2):
    assert np.allclose(states.conj().T @ D_full[0].T @ D_full[0] @ states,
                       2 / 3 * np.eye(states.shape[1]))

# ---- isotropic light: average over x, y, z for random ground states ----
cartesian = [(D23[-1] - D23[1]) / np.sqrt(2),
             1j * (D23[-1] + D23[1]) / np.sqrt(2), D23[0]]
rng = np.random.default_rng(4)
for _ in range(5):
    state = rng.normal(size=5) + 1j * rng.normal(size=5)
    state /= np.linalg.norm(state)
    iso_strength = np.mean([np.linalg.norm(c @ state)**2 for c in cartesian])
    assert abs(iso_strength - 7 / 15) < 1e-12
half = Rational(1, 2)
share_f3 = float(7 * 2 * wigner_6j(half, 3 * half, 1, 3, 2, 3 * half)**2)
assert abs(share_f3 * 2 / 3 - iso_strength) < 1e-12
factor_iso = 1 / iso_strength


def isotropic_fraction(s):
    """Excited fraction from the 12-level rate equations.

    Coherences between sublevels are dropped. That is justified only in weak
    light, with relative phases of the polarizations that drift fast against
    pumping but slowly against Gamma.
    """
    strength = sum(np.abs(D23[q])**2 for q in POLARIZATIONS)
    rates = np.zeros((12, 12))  # rates[to, from]
    rates[5:, :5] = s / 6 * strength
    rates[:5, 5:] = (s / 6 + 1) * strength.T
    rates -= np.diag(rates.sum(axis=0))
    system = np.vstack([rates, np.ones(12)])
    populations = np.linalg.lstsq(system, np.eye(13)[12], rcond=None)[0]
    return populations[5:].sum()


for s in (0.01, 1.0, 2.5, 30.0):
    x = s * 7 / 15
    assert abs(isotropic_fraction(s) - x / 2 / (1 + 6 * x / 7)) < 1e-9
iso_limit = isotropic_fraction(1e6)
assert abs(iso_limit - 7 / 12) < 1e-5
low, high = 0.1, 20.0
for _ in range(50):
    middle = (low + high) / 2
    if isotropic_fraction(middle) < iso_limit / 2:
        low = middle
    else:
        high = middle
knee = (low + high) / 2
assert abs(knee - 2.5) < 1e-4
fraction_iso = isotropic_fraction(1.0)

# ---- printed numbers ----
print(f"input wavelength: {wavelength * 1e9:.3f} nm")
print(f"input linewidth Gamma/2pi: {linewidth / 1e6:.3f} MHz")
print(f"decay rate Gamma: {gamma / 1e6:.3f} 10^6/s")
print(f"radiation pattern integral, circular: {pattern_circular:.5f}")
print(f"radiation pattern integral, linear: {pattern_linear:.5f}")
print(f"cycling dipole: {dipole_au:.3f} e*a0")
print("relative squared dipoles (cycling = 1):")
print(f"  far-detuned linear: {linear_strength:.5f}")
print(f"  isotropic F=2->F'=3: {iso_strength:.5f}")
print(f"  share of line strength in F=2->F'=3: {share_f3:.4f}")
print("  resonant linear, m=-2..2:", np.round(pi_strengths, 4))
print("  far-detuned circular, m=-2..2:", np.round(circular, 4))
print("saturation intensities:")
for label, factor in (("cycling", 1.0),
                      ("far-detuned linear", 1 / linear_strength),
                      ("isotropic, weak light", factor_iso),
                      ("resonant linear, pumped", factor_pumped),
                      ("isotropic, half of rate-model limit", knee)):
    print(f"  {label}: factor {factor:.4f}, {factor * I_cyc:.3f} mW/cm^2")
print(f"factor of J=1/2->3/2 atom, linear light: {factor_fine:.4f}")
print("excited weights, resonant linear, m=-3..3:",
      np.round(np.abs(weights), 4))
print("factor against detuning, linear light, model splittings:")
for i, d in enumerate(detunings):
    print(f"  detuning {d:.0f} Gamma: m=0 {far_table[0][i]:.4f},"
          f" m=2 {far_table[2][i]:.4f}")
print(f"isotropic limit of excited fraction, rate model: {iso_limit:.4f}")
print(f"isotropic excited fraction at I_iso, rate model: "
      f"{isotropic_fraction(factor_iso):.4f}")
print(f"resonant light (isotropic: rate model only) at {I_cyc:.3f} mW/cm^2:")
for label, fraction in (("cycling", fraction_cyc),
                        ("linear, pumped", fraction_pi),
                        ("isotropic", fraction_iso)):
    print(f"  {label}: excited fraction {fraction:.4f},"
          f" scattering rate {fraction * gamma / 1e6:.3f} 10^6/s")
print("all tests passed")
```

Output:

```
input wavelength: 780.241 nm
input linewidth Gamma/2pi: 6.066 MHz
decay rate Gamma: 38.114 10^6/s
radiation pattern integral, circular: 8.37758
radiation pattern integral, linear: 8.37758
cycling dipole: 2.989 e*a0
relative squared dipoles (cycling = 1):
  far-detuned linear: 0.66667
  isotropic F=2->F'=3: 0.46667
  share of line strength in F=2->F'=3: 0.7000
  resonant linear, m=-2..2: [0.3333 0.5333 0.6    0.5333 0.3333]
  far-detuned circular, m=-2..2: [0.3333 0.5    0.6667 0.8333 1.    ]
saturation intensities:
  cycling: factor 1.0000, 1.669 mW/cm^2
  far-detuned linear: factor 1.5000, 2.504 mW/cm^2
  isotropic, weak light: factor 2.1429, 3.577 mW/cm^2
  resonant linear, pumped: factor 1.8294, 3.054 mW/cm^2
  isotropic, half of rate-model limit: factor 2.5000, 4.173 mW/cm^2
factor of J=1/2->3/2 atom, linear light: 1.5000
excited weights, resonant linear, m=-3..3: [0.     0.0238 0.2381 0.4762 0.2381 0.0238 0.    ]
factor against detuning, linear light, model splittings:
  detuning 0 Gamma: m=0 1.6667, m=2 2.9996
  detuning 100 Gamma: m=0 1.6050, m=2 2.0330
  detuning 1000 Gamma: m=0 1.5192, m=2 1.5660
  detuning 10000 Gamma: m=0 1.5021, m=2 1.5067
isotropic limit of excited fraction, rate model: 0.5833
isotropic excited fraction at I_iso, rate model: 0.2692
resonant light (isotropic: rate model only) at 1.669 mW/cm^2:
  cycling: excited fraction 0.2500, scattering rate 9.528 10^6/s
  linear, pumped: excited fraction 0.1767, scattering rate 6.735 10^6/s
  isotropic: excited fraction 0.1667, scattering rate 6.352 10^6/s
all tests passed
```
